# Electron count of bridging sulfur on germanium and gallium arsenide (001): test program

```python
# Result under test: a bridging S monolayer on unreconstructed (001) lacks
# m = 2 - Z/2 electrons per S atom, Z = valence of the surface atom:
# Ge (Z=4): 0;  Ga-terminated GaAs (Z=3): +1/2;  As-terminated (Z=5): -1/2.
# Model: one s and three p orbitals per atom, nearest-neighbour coupling.
# V = coupling of two hybrids in a bond, D = polar shift (+D Ga, -D As),
# h = half the p-s splitting, E0 = mid-gap, W = sqrt(V^2 + D^2).
# Energies are in eV and relative to the Ge p level. All parameters are round.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

V, D = 4.4, 1.5
E_S, E_P = -8.0, 0.0
SULFUR_S, SULFUR_P = -14.0, -5.0
h, E0 = (E_P - E_S) / 2, (E_P + E_S) / 2
valence = {"Ge": 4, "Ga": 3, "As": 5, "S": 6}
shift = {"Ge": 0.0, "Ga": D, "As": -D}

# Couplings (ss sigma, sp sigma, pp sigma, pp pi).
# The first set couples only the two hybrids that point at each other.
bond_only = np.array([-V / 4, np.sqrt(3) * V / 4, 3 * V / 4, 0.0])
all_neighbour = np.array([-1.8, 1.9, 2.8, -0.7])


def pair_block(direction, coupling):
    """Coupling of (s, px, py, pz) on one atom to those on its neighbour."""
    ss, sp, pps, ppp = coupling
    d = np.asarray(direction, dtype=float)
    block = np.zeros((4, 4))
    block[0, 0] = ss
    block[0, 1:] = sp * d
    block[1:, 0] = -sp * d
    block[1:, 1:] = pps * np.outer(d, d) + ppp * (np.eye(3) - np.outer(d, d))
    return block


def onsite(species, sulfur_p=SULFUR_P):
    if species == "S":
        return np.diag([SULFUR_S] + [sulfur_p] * 3)
    return np.diag([E_S] + [E_P] * 3) + shift[species] * np.eye(4)


def slab_levels(layers, coupling=bond_only, s_scale=1.0,
                sulfur_p=SULFUR_P, nk=12):
    """Levels on a surface-zone grid; layers are listed from bottom to top."""
    angles = 2 * np.pi * np.arange(nk) / nk
    kx, ky = [g.ravel() for g in np.meshgrid(angles, angles)]
    size = 4 * len(layers)
    ham = np.zeros((len(kx), size, size), dtype=complex)
    for j, species in enumerate(layers):
        a = slice(4 * j, 4 * j + 4)
        ham[:, a, a] = onsite(species, sulfur_p)
        if j + 1 == len(layers):
            continue
        b = slice(4 * j + 4, 4 * j + 8)
        scale = s_scale if "S" in (species, layers[j + 1]) else 1.0
        for sign in (1, -1):
            if j % 2 == 0:
                d, k = np.array([sign * np.sqrt(2), 0, 1]) / np.sqrt(3), kx
            else:
                d, k = np.array([0, sign * np.sqrt(2), 1]) / np.sqrt(3), ky
            phase = np.exp(0.5j * sign * k)[:, None, None]
            ham[:, a, b] += phase * scale * pair_block(d, coupling)
        ham[:, b, a] = np.conj(np.swapaxes(ham[:, a, b], 1, 2))
    return np.linalg.eigvalsh(ham)


def bulk_edges(first, second, nk=8):
    """Valence top and conduction bottom of the infinite crystal."""
    dirs = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
    blocks = [pair_block(d / np.sqrt(3), bond_only) for d in dirs]
    angles = 2 * np.pi * np.arange(nk) / nk
    grid = [g.ravel() for g in np.meshgrid(angles, angles, angles)]
    ham = np.zeros((nk**3, 8, 8), dtype=complex)
    ham[:, :4, :4], ham[:, 4:, 4:] = onsite(first), onsite(second)
    ham[:, :4, 4:] = blocks[0]
    for angle, block in zip(grid, blocks[1:]):
        ham[:, :4, 4:] += np.exp(1j * angle)[:, None, None] * block
    ham[:, 4:, :4] = np.conj(np.swapaxes(ham[:, :4, 4:], 1, 2))
    levels = np.linalg.eigvalsh(ham)
    return levels[:, 3].max(), levels[:, 4].min()


def covered(bottom, other, n_layers):
    core = [bottom if j % 2 == 0 else other for j in range(n_layers)]
    return ["S"] + core + ["S"]


def count_below(levels, energy):
    counts = np.sum(levels < energy, axis=1)
    assert counts.min() == counts.max()
    return int(counts[0])


def band_separation(levels, filled):
    return levels[:, filled].min() - levels[:, filled - 1].max()


print("MODEL INPUTS (round values)")
print(f"Bond coupling V = {V:.2f} eV; polar shift D = {D:.2f} eV")
print(f"Common s, p levels = {E_S:.2f}, {E_P:.2f} eV")
print(f"Sulfur s, p levels = {SULFUR_S:.2f}, {SULFUR_P:.2f} eV")
print(f"Half s-p splitting h = {h:.2f} eV; mid-gap E0 = {E0:.2f} eV")

# Bulk gaps and the upward push of sulfur on the outer substrate hybrids.
cases = [("Ge", "Ge"), ("Ga", "As"), ("As", "Ga")]
gap = {}
print("BULK GAP AND SULFUR PUSH")
for surface, other in cases:
    W = np.hypot(V, shift[surface])
    top, bottom = bulk_edges(surface, other)
    assert abs(top - (E_P - W)) < 1e-9
    assert abs(bottom - (E_S + W)) < 1e-9
    gap[surface] = bottom - top
    # Worst case for the push is the upper edge of the gap.
    E = bottom
    hybrids = 0.5 * np.array([[1, 1, 1, 1], [1, 1, -1, -1],
                              [1, -1, 1, -1], [1, -1, -1, 1]])
    resolvent = hybrids @ np.linalg.inv(E * np.eye(4) - onsite("S")) @ hybrids.T
    push = V**2 * np.linalg.eigvalsh(resolvent[:2, :2])[0]
    formula = V**2 / 2 * (1 / (E - SULFUR_P) + 1 / (E - SULFUR_S))
    assert abs(push - formula) < 1e-9
    assert push + shift[surface] > W > h
    print(f"{surface} surface: W = {W:.3f} eV, bulk gap = {gap[surface]:.3f} eV")
    print(f"  edges {top:.3f}, {bottom:.3f} eV; least push P = {push:.2f} eV")

# Count of levels below mid-gap against the available electrons.
print("SLABS WITH SULFUR ON BOTH FACES")
missing = {}
for surface, other in cases:
    for n_layers in (5, 9, 13):
        layers = covered(surface, other, n_layers)
        electrons = sum(valence[s] for s in layers)
        for s_scale in ((1.0, 0.8) if surface != "As" else (1.0,)):
            levels = slab_levels(layers, s_scale=s_scale)
            filled = count_below(levels, E0)
            assert filled == 2 * n_layers + 6
            assert np.abs(levels - E0).min() > gap[surface] / 2 - 1e-8
            per_sulfur = (2 * filled - electrons) / 2
            assert abs(per_sulfur - (2 - valence[surface] / 2)) < 1e-12
            if n_layers == 9 and s_scale == 1.0:
                missing[surface] = per_sulfur
                sep = band_separation(levels, filled)
                print(f"{surface}, 9 layers: {filled} bands below gap, "
                      f"{electrons} electrons")
                print(f"  missing per S = {per_sulfur:+.2f} e; "
                      f"slab gap = {sep:.3f} eV")

# Unlike faces: the Ga face's deficit and the As face's excess must cancel.
mixed = covered("Ga", "As", 8)
mixed_missing = (2 * count_below(slab_levels(mixed), E0)
                 - sum(valence[s] for s in mixed))
assert mixed_missing == missing["Ga"] + missing["As"]
print(f"Ga face + As face, 8 layers: total missing = {mixed_missing:+d} e")

# Control: sulfur p level above the gap breaks the lone-pair assumption.
high_p = -3.0
layers = covered("Ge", "Ge", 9)
normal_count = count_below(slab_levels(layers), E0)
control_count = count_below(slab_levels(layers, sulfur_p=high_p), E0)
assert normal_count - control_count == 2
print(f"Control, S p level at {high_p:.1f} eV on Ge: {control_count} bands "
      f"below E0, not {normal_count}")

# Size of the neglected couplings. The sign of the result is left open.
print("NEGLECTED NEIGHBOUR COUPLINGS (9 layers)")
print("Full set ss, sp, pp-sigma, pp-pi = "
      + ", ".join(f"{c:.1f}" for c in all_neighbour) + " eV")
for surface, other in cases[:2]:
    layers = covered(surface, other, 9)
    for fraction in (0.5, 1.0):
        mix = (1 - fraction) * bond_only + fraction * all_neighbour
        levels = slab_levels(layers, coupling=mix)
        sep = band_separation(levels, 24)
        direct = (levels[:, 24] - levels[:, 23]).min()
        print(f"{surface}, fraction {fraction:.1f}: band 24-25 separation "
              f"{sep:+.3f} eV, least direct {direct:.3f} eV")

# Sheet charge, and what ordinary donors could supply.
lattice_nm, eps_r, donors_cm3, T = 0.57, 13.0, 1e18, 300.0
breakdown = 0.4  # MV/cm, rough, for wide, lightly doped layers
e = const.e
eps = eps_r * const.epsilon_0
area = (lattice_nm * 1e-9) ** 2 / 2
sheet = missing["Ga"] / area
charge = e * sheet
field = charge / eps
donors = donors_cm3 * 1e6
bending = gap["Ga"]  # volts, taken equal to the model gap
supplied = np.sqrt(2 * eps * donors * bending / e)
width = supplied / donors
potential = quad(lambda x: e * donors * (width - x) / eps, 0, width,
                 epsabs=0)[0]
assert abs(potential / bending - 1) < 1e-9
assert supplied < 0.1 * sheet
print("GALLIUM-TERMINATED SURFACE: SIZE OF THE DEFICIT")
print(f"Lattice constant = {lattice_nm:.2f} nm; cell area = {area*1e18:.4f} nm2")
print(f"Sulfur density = {1e-4/area:.3e} cm-2")
print(f"Missing electrons = {sheet*1e-4:.3e} cm-2")
print(f"Equivalent charge = {charge*1e2:.1f} uC/cm2")
print(f"Relative permittivity = {eps_r:.0f}; field if donors paid = "
      f"{field*1e-8:.1f} MV/cm")
print(f"Rough breakdown field (wide, lightly doped layer) = {breakdown:.1f} MV/cm; ratio = "
      f"{field*1e-8/breakdown:.0f}")
print(f"Donors = {donors_cm3:.1e} cm-3; band bending = {bending:.3f} V")
print(f"Depletion width = {width*1e9:.1f} nm; supplied = "
      f"{supplied*1e-4:.2e} cm-2")
print(f"Share of deficit supplied = {100*supplied/sheet:.2f} percent")
kT = const.k * T / e
print(f"Temperature = {T:.0f} K; kT = {kT:.4f} eV")
print(f"Ge model: exp(-gap/2kT) = {np.exp(-gap['Ge']/(2*kT)):.1e}")
print("verified")
```

Output:

```
MODEL INPUTS (round values)
Bond coupling V = 4.40 eV; polar shift D = 1.50 eV
Common s, p levels = -8.00, 0.00 eV
Sulfur s, p levels = -14.00, -5.00 eV
Half s-p splitting h = 4.00 eV; mid-gap E0 = -4.00 eV
BULK GAP AND SULFUR PUSH
Ge surface: W = 4.400 eV, bulk gap = 0.800 eV
  edges -4.400, -3.600 eV; least push P = 7.85 eV
Ga surface: W = 4.649 eV, bulk gap = 1.297 eV
  edges -4.649, -3.351 eV; least push P = 6.78 eV
As surface: W = 4.649 eV, bulk gap = 1.297 eV
  edges -4.649, -3.351 eV; least push P = 6.78 eV
SLABS WITH SULFUR ON BOTH FACES
Ge, 9 layers: 24 bands below gap, 48 electrons
  missing per S = +0.00 e; slab gap = 1.006 eV
Ga, 9 layers: 24 bands below gap, 47 electrons
  missing per S = +0.50 e; slab gap = 1.564 eV
As, 9 layers: 24 bands below gap, 49 electrons
  missing per S = -0.50 e; slab gap = 1.334 eV
Ga face + As face, 8 layers: total missing = +0 e
Control, S p level at -3.0 eV on Ge: 22 bands below E0, not 24
NEGLECTED NEIGHBOUR COUPLINGS (9 layers)
Full set ss, sp, pp-sigma, pp-pi = -1.8, 1.9, 2.8, -0.7 eV
Ge, fraction 0.5: band 24-25 separation +0.954 eV, least direct 0.954 eV
Ge, fraction 1.0: band 24-25 separation +0.875 eV, least direct 0.875 eV
Ga, fraction 0.5: band 24-25 separation +1.598 eV, least direct 1.598 eV
Ga, fraction 1.0: band 24-25 separation +1.729 eV, least direct 1.729 eV
GALLIUM-TERMINATED SURFACE: SIZE OF THE DEFICIT
Lattice constant = 0.57 nm; cell area = 0.1625 nm2
Sulfur density = 6.156e+14 cm-2
Missing electrons = 3.078e+14 cm-2
Equivalent charge = 49.3 uC/cm2
Relative permittivity = 13; field if donors paid = 42.8 MV/cm
Rough breakdown field (wide, lightly doped layer) = 0.4 MV/cm; ratio = 107
Donors = 1.0e+18 cm-3; band bending = 1.297 V
Depletion width = 43.2 nm; supplied = 4.32e+12 cm-2
Share of deficit supplied = 1.40 percent
Temperature = 300 K; kT = 0.0259 eV
Ge model: exp(-gap/2kT) = 1.9e-07
verified
```
